# Why Closely Spaced Identical Coulomb Traps Show Poole Emission at Low Field: verification in Python

```python
"""Field lowering of the barrier between two identical Coulomb traps.

Result under test (c = e^2/(4 pi eps0 kappa), a = spacing, F = force on
the electron toward the empty neighbour, Ei = depth of an isolated trap):
    B(F) = Ei - 3c/a - F a/2 + a^3 F^2/(64 c) + O(F^4)
The odd part is exactly -F a/2. An isolated trap instead has the
Poole-Frenkel lowering 2 sqrt(c F). Crossover field: F* = 4c/a^2.
Example units: eV and nm, so F is in eV/nm (1 V/nm = 10 MV/cm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, fsolve, minimize_scalar
from scipy.special import expit


def potential(x, force, sites, strengths):
    coulomb = sum(s / abs(x - p) for p, s in zip(sites, strengths))
    return -coulomb - force * x


def barrier_top(force, sites, strengths, right_end):
    """Numerical maximum of the potential between 0 and right_end."""
    found = minimize_scalar(
        lambda x: -potential(x, force, sites, strengths),
        bounds=(1e-6 * right_end, (1 - 1e-6) * right_end),
        method="bounded", options={"xatol": 1e-10 * right_end})
    return found.x, -found.fun


# ---------- general tests in reduced units: c = 1, a = 1 ----------
pair = ([0.0, 1.0], [1.0, 1.0])


def reduced_top(force):
    return barrier_top(force, *pair, 1.0)


top_zero = reduced_top(0.0)[1]
assert abs(top_zero + 4) < 1e-9
for force in (0.3, 2.0, 10.0):
    odd_difference = reduced_top(force)[1] - reduced_top(-force)[1]
    assert abs(odd_difference + force) < 1e-8
even_part = (reduced_top(0.4)[1] + reduced_top(-0.4)[1]) / 2 - top_zero
assert abs(even_part / (0.4**2 / 64) - 1) < 5e-3

# The slope of the top energy is minus the distance to the top.
step = 1e-3
slope = (reduced_top(4 + step)[1] - reduced_top(4 - step)[1]) / (2 * step)
top_at_crossover = reduced_top(4.0)[0]
assert abs(slope + top_at_crossover) < 1e-5
root = brentq(lambda x: 1 / x**2 - 1 / (1 - x)**2 - 4, 0.1, 0.6)
assert abs(root - top_at_crossover) < 1e-5

# Isolated trap, and return of its law for a pair at high field.
for force in (0.01, 1.0):
    place, energy = barrier_top(force, [0.0], [1.0], 100.0)
    assert abs(energy + 2 * np.sqrt(force)) < 1e-8
    assert abs(place * np.sqrt(force) - 1) < 1e-4
high_force = 1600.0
high_lowering = -reduced_top(high_force)[1] - 1
assert abs(high_lowering / (2 * np.sqrt(high_force)) - 1) < 1e-3

# Further neighbours placed symmetrically leave the odd part unchanged.
chain = ([-1.0, 0.0, 1.0, 2.0], [1.0] * 4)
chain_difference = (barrier_top(2.0, *chain, 1.0)[1]
                    - barrier_top(-2.0, *chain, 1.0)[1])
assert abs(chain_difference + 2.0) < 1e-8


# Oblique field: stationary point of the potential in a plane.
def plane_gradient(point, fx, fy):
    x, y = point
    r1, r2 = np.hypot(x, y), np.hypot(x - 1, y)
    return [x / r1**3 + (x - 1) / r2**3 - fx,
            y / r1**3 + y / r2**3 - fy]


angle = np.radians(40)
fx, fy = 0.4 * np.cos(angle), 0.4 * np.sin(angle)
sx, sy = fsolve(plane_gradient, [0.5, 0.0], args=(fx, fy), xtol=1e-12)
saddle = -1 / np.hypot(sx, sy) - 1 / np.hypot(sx - 1, sy) - fx*sx - fy*sy
oblique_lowering = -4 - saddle
assert abs(oblique_lowering - (fx/2 - fx**2/64 + fy**2/32)) < 2e-5

# ---------- example: rough parameters of an Al2O3 gate film ----------
kappa_electronic, kappa_static = 3.0, 9.0
mass_ratio, depth, spacing = 0.4, 0.7, 7.0
temperature, field_mv = 350.0, 0.15
phonon_energy, breakdown_mv = 0.1, 8.0
coulomb_vacuum = const.e / (4 * np.pi * const.epsilon_0) * 1e9
c = coulomb_vacuum / kappa_electronic
c_static = coulomb_vacuum / kappa_static
hbar2_over_m = const.hbar**2 / (mass_ratio * const.m_e * const.e) * 1e18
kb = const.k / const.e
kt = kb * temperature
field = field_mv / 10
sites, strengths = [0.0, spacing], [c, c]
level = -depth - c / spacing


def barrier(force):
    return barrier_top(force, sites, strengths, spacing)[1] - level


barrier_zero, barrier_field = barrier(0.0), barrier(field)
lowering = barrier_zero - barrier_field
linear = field * spacing / 2
quadratic = spacing**3 * field**2 / (64 * c)
crossover = 4 * c / spacing**2
thermal_field = 2 * kt / spacing
assert abs(barrier_zero - (depth - 3 * c / spacing)) < 1e-8
assert abs(lowering - linear + quadratic) < 1e-4
assert thermal_field < field < crossover

# Level shift by the neighbour, averaged over a compact trap state.
decay = np.sqrt(2 * depth / hbar2_over_m)
nodes, weights = np.polynomial.legendre.leggauss(60)
radius, radial_weight = 1.5 * (nodes + 1), 1.5 * weights
rr, mu = np.meshgrid(radius, nodes, indexing="ij")
inverse = 1 / np.sqrt(rr**2 + spacing**2 - 2 * rr * spacing * mu)
density = 2 * decay * np.exp(-2 * decay * radius) * radial_weight
mean_shift = c * density @ (inverse @ weights / 2)
assert abs(mean_shift * spacing / c - 1) < 1e-5


# Overdamped flux: rate proportional to 1 / integral exp(V/kT).
def log_rate(force):
    reference = -4 * c / spacing
    value = quad(lambda x: np.exp(
        (potential(x, force, sites, strengths) - reference) / kt),
        0.05 * spacing, 0.95 * spacing, epsabs=0, epsrel=1e-10)[0]
    return -np.log(value)


small = 1e-4
rate_slope = (log_rate(small) - log_rate(-small)) / (2 * small)
flux_gain = log_rate(field) - log_rate(0.0)
assert abs(rate_slope / (spacing / (2 * kt)) - 1) < 1e-5
assert abs(log_rate(field) - log_rate(-field) - field*spacing/kt) < 1e-7
assert abs(flux_gain - lowering / kt) < 0.03

# Tunnelling from the trap level through the same barrier.
top_place = barrier_top(field, sites, strengths, spacing)[0]


def height(x):
    return potential(x, field, sites, strengths) - level


left = brentq(height, 1e-3, top_place)
right = brentq(height, top_place, spacing - 1e-3)
tunnel_exponent = 2 * quad(
    lambda x: np.sqrt(max(2 * height(x) / hbar2_over_m, 0)),
    left, right, limit=200)[0]
thermal_exponent = barrier_field / kt
equal_temperature = barrier_field / (kb * tunnel_exponent)
assert thermal_exponent < tunnel_exponent

# Quantum correction near the parabolic top.
h = 0.01
mid = spacing / 2
curvature = -(potential(mid + h, 0, sites, strengths)
              - 2 * potential(mid, 0, sites, strengths)
              + potential(mid - h, 0, sites, strengths)) / h**2
assert abs(curvature / (32 * c / spacing**3) - 1) < 1e-3
barrier_quantum = np.sqrt(curvature * hbar2_over_m)
u = barrier_quantum / kt
quantum_factor = quad(lambda e: expit(2*np.pi*e/u) * np.exp(-e),
                      -35, 40, points=[0], limit=300)[0]
assert abs(quantum_factor / ((u / 2) / np.sin(u / 2)) - 1) < 1e-4

# Polarizability of a zero-range trap state (unit mass and decay).
dr = 0.01
r = dr * np.arange(1, 2501)
ground = np.sqrt(2) * np.exp(-r)
bands = np.zeros((3, r.size))
bands[0, 1:] = bands[2, :-1] = -0.5 / dr**2
bands[1] = 1 / dr**2 + 1 / r**2 + 0.5
response = solve_banded((1, 1), bands, r * ground)
polarizability = 2 / 3 * dr * np.sum(ground * r * response)
assert abs(polarizability - 0.25) < 1e-3
local_field = field + c / spacing**2
polarization = (polarizability * local_field**2
                / (2 * hbar2_over_m * decay**4))

# Own charge screened by electrons only, neighbour by the lattice too.
mixed = [c, c_static]
mixed_slope = (barrier_top(-small, sites, mixed, spacing)[1]
               - barrier_top(small, sites, mixed, spacing)[1]) / (2*small)
mixed_fraction = mixed_slope / spacing
assert abs(mixed_fraction - np.sqrt(c)
           / (np.sqrt(c) + np.sqrt(c_static))) < 1e-5

# Two further empty traps, and a spacing larger by 1 nm.
four_sites = [-spacing, 0.0, spacing, 2 * spacing]
four_level = -depth - c * (1/spacing + 1/spacing + 1/(2*spacing))
four_barrier = (barrier_top(0.0, four_sites, [c]*4, spacing)[1]
                - four_level)
wide = spacing + 1
wide_barrier = (barrier_top(0.0, [0.0, wide], [c, c], wide)[1]
                + depth + c / wide)

hartree = const.physical_constants["Hartree energy in eV"][0]
print("INPUTS (rough Al2O3 film values)")
print(f"electronic, static permittivity: {kappa_electronic}, {kappa_static}")
print(f"electron mass: {mass_ratio} m_e; trap depth: {depth} eV")
print(f"spacing: {spacing} nm; temperature: {temperature} K")
print(f"field: {field_mv} MV/cm; kT: {1000*kt:.2f} meV")
print(f"density 1/a^3: {1e21/spacing**3:.2e} cm^-3")
print("BARRIER AND WINDOW")
print(f"Coulomb strength c: {c:.4f} eV nm")
print(f"level shift c/a: {1000*c/spacing:.2f} meV")
print(f"barrier at zero field: {barrier_zero:.4f} eV")
print(f"barrier at example field: {barrier_field:.4f} eV")
print(f"computed lowering: {1000*lowering:.2f} meV")
print(f"  the same in hartree: {lowering/hartree:.3e}")
print(f"half field energy Fa/2: {1000*linear:.2f} meV")
print(f"quadratic correction: {1000*quadratic:.2f} meV")
print(f"top position at example field: {top_place:.3f} nm")
print(f"thermal field 2kT/(ea): {10*thermal_field:.4f} MV/cm")
print(f"crossover field F*: {10*crossover:.4f} MV/cm")
print(f"top position at F*: {top_at_crossover:.4f} a")
print(f"largest spacing for a window: {2*c/kt:.1f} nm")
print(f"ln rate gain, barrier: {lowering/kt:.4f}")
print(f"ln rate gain, flux integral: {flux_gain:.4f}")
print(f"backward/forward rate: {np.exp(-field*spacing/kt):.4f}")
print("TABLE: field MV/cm | top nm | drop from F=0 meV | Fa/2 meV |")
print("       total drop from Ei meV | isolated-trap drop meV")
for value in (0.05, 0.10, 0.20, 0.40, 1.0, 4.0):
    f = value / 10
    place = barrier_top(f, sites, strengths, spacing)[0]
    isolated = -barrier_top(f, [0.0], [c], 100.0)[1]
    print(f"{value:5.2f} {place:7.3f} {1000*(barrier_zero-barrier(f)):8.2f}"
          f" {500*f*spacing:8.2f} {1000*(depth-barrier(f)):8.2f}"
          f" {1000*isolated:8.2f}")
print("NEGLECTED EFFECTS")
print(f"thermal exponent B/kT: {thermal_exponent:.2f}")
print(f"tunnelling exponent from level: {tunnel_exponent:.2f}")
print(f"temperature of equal exponents: {equal_temperature:.0f} K")
print(f"barrier quantum: {1000*barrier_quantum:.1f} meV")
print(f"rough lattice quantum: {1000*phonon_energy:.0f} meV")
print(f"rate factor, tunnelling near top: {quantum_factor:.3f}")
print(f"trap-state polarization: {1000*polarization:.2e} meV")
print(f"slope, mixed screening: {mixed_fraction:.4f} a")
print(f"F* with static screening: {40*c_static/spacing**2:.4f} MV/cm")
print(f"  Fa/(2kT) there: {2*c_static/(spacing*kt):.3f}")
print(f"two further traps: {1000*(four_barrier-barrier_zero):+.2f} meV")
print(f"spacing +1 nm: {1000*(wide_barrier-barrier_zero):+.2f} meV")
print(f"field / rough breakdown field: {field_mv/breakdown_mv:.4f}")
print("finished without a failed check")
```

Output:

```
INPUTS (rough Al2O3 film values)
electronic, static permittivity: 3.0, 9.0
electron mass: 0.4 m_e; trap depth: 0.7 eV
spacing: 7.0 nm; temperature: 350.0 K
field: 0.15 MV/cm; kT: 30.16 meV
density 1/a^3: 2.92e+18 cm^-3
BARRIER AND WINDOW
Coulomb strength c: 0.4800 eV nm
level shift c/a: 68.57 meV
barrier at zero field: 0.4943 eV
barrier at example field: 0.4443 eV
computed lowering: 50.01 meV
  the same in hartree: 1.838e-03
half field energy Fa/2: 52.50 meV
quadratic correction: 2.51 meV
top position at example field: 3.171 nm
thermal field 2kT/(ea): 0.0862 MV/cm
crossover field F*: 0.3918 MV/cm
top position at F*: 0.3874 a
largest spacing for a window: 31.8 nm
ln rate gain, barrier: 1.6581
ln rate gain, flux integral: 1.6768
backward/forward rate: 0.0308
TABLE: field MV/cm | top nm | drop from F=0 meV | Fa/2 meV |
       total drop from Ei meV | isolated-trap drop meV
 0.05   3.389    17.22    17.50   222.93    97.98
 0.10   3.278    33.89    35.00   239.60   138.56
 0.20   3.067    65.60    70.00   271.31   195.96
 0.40   2.698   123.12   140.00   328.83   277.12
 1.00   2.006   261.71   350.00   467.42   438.17
 4.00   1.077   683.23  1400.00   888.94   876.35
NEGLECTED EFFECTS
thermal exponent B/kT: 14.73
tunnelling exponent from level: 20.54
temperature of equal exponents: 251 K
barrier quantum: 92.4 meV
rough lattice quantum: 100 meV
rate factor, tunnelling near top: 1.532
trap-state polarization: 7.47e-03 meV
slope, mixed screening: 0.6340 a
F* with static screening: 0.1306 MV/cm
  Fa/(2kT) there: 1.516
two further traps: +11.43 meV
spacing +1 nm: +25.71 meV
field / rough breakdown field: 0.0187
finished without a failed check
```
